**Maximally flat transmission through three levels in series**

Three aligned levels with hopping t, whose end levels each have full width Gamma from a wide-band lead, transmit as T = 1/(1 + (2E/Gamma)^6) when t = Gamma/(2 sqrt 2); E is the energy measured from the levels. The program asserts the formula for general t by symbolic algebra, the uniqueness of the positive flat hopping, and the sixth-degree form of 1/T for unequal chains. It also asserts agreement with a scattering solution that contains explicit leads, and the pole positions, area, central delay, side peaks and dips. A germanium/SiGe stack with three wells is then designed from rough typical parameters, and its full wave equation is solved without fitting. The largest difference from the law within Gamma of the centre falls from 0.0585 to 0.0084 as the inner barriers grow from 5 to 9 nm, and the program asserts this convergence. The output also shows that one extra atomic layer in the central well lowers the worst transmission within Gamma/4 of the centre from 0.97 to 0.62. In the three-level model, an assumed scattering time of 1 ps leaves a coherent part of 0.29 by the same measure.

## Numerical check

```python
"""
Result under test: three aligned levels in a chain with hopping t, whose end
levels each have full width Gamma from a wide-band lead, transmit as
    T(E) = 1 / (1 + (2E/Gamma)^6)   when   t = Gamma / (2 sqrt 2),
and this is the flattest top a three-level chain can have.
Symbols: E energy from the levels, g = Gamma/2, G Green function,
eta extra level width from scattering. The device part uses eV and nm:
a germanium/SiGe structure with three wells and four barriers.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar


def green(energy, t, width, levels=(0.0, 0.0, 0.0), eta=0.0):
    """Green function matrices of the open chain, by numerical inversion."""
    energy = np.atleast_1d(energy)
    h = np.diag(np.array(levels, dtype=complex))
    h += t * (np.eye(3, k=1) + np.eye(3, k=-1))
    h -= 0.5j * np.diag([width + eta, eta, width + eta])
    return np.linalg.inv(energy[:, None, None] * np.eye(3) - h)


def chain_T(energy, t, width, **options):
    return width**2 * np.abs(green(energy, t, width, **options)[:, 0, 2])**2


def flat_T(energy, width):
    return 1 / (1 + (2 * energy / width)**6)


# ---------- symbolic algebra: general hopping and the flat condition ----------
E = sp.symbols('E', real=True)
t, g = sp.symbols('t g', positive=True)
M = sp.Matrix([[E + sp.I*g, -t, 0], [-t, E, -t], [0, -t, E + sp.I*g]])
D = sp.expand(M.det())
inverse_T = sp.expand(D * sp.conjugate(D)) / (4 * g**2 * M.cofactor(2, 0)**2)
general = 1 + E**2 * (E**2 + g**2 - 2*t**2)**2 / (4 * g**2 * t**4)
assert sp.simplify(inverse_T - general) == 0
curvature = sp.expand(inverse_T).coeff(E, 2)
roots = sp.solve(sp.numer(sp.together(curvature)), t)
assert len(set(roots)) == 1 and sp.simplify(roots[0] - g/sp.sqrt(2)) == 0
assert sp.simplify(inverse_T.subs(t, g/sp.sqrt(2)) - 1 - (E/g)**6) == 0

# any three-level chain: 1/T is a sextic whose leading term cannot vanish
e1, e2, e3, t1, t2, g1, g3 = sp.symbols('e1 e2 e3 t1 t2 g1 g3', real=True)
M_any = sp.Matrix([[E - e1 + sp.I*g1, -t1, 0], [-t1, E - e2, -t2],
                   [0, -t2, E - e3 + sp.I*g3]])
D_any = sp.expand(M_any.det())
sextic = sp.Poly(sp.expand(D_any * sp.conjugate(D_any)), E)
assert sextic.degree() == 6 and sextic.LC() == 1
assert sp.expand(M_any.cofactor(2, 0) - t1*t2) == 0


# ---------- scattering solution with explicit leads (Gamma = 1) ----------
def lead_scattering(energy, hop, width, lead_hop=1e4):
    """Solve for r, three level amplitudes and s with semi-infinite leads."""
    k = -np.arccos(energy / (2 * lead_hop))   # velocity towards the right
    v = np.sqrt(width * lead_hop / 2)
    p = np.exp(1j * k)
    a = np.array([[lead_hop / p, -v, 0, 0, 0],
                  [-v, energy, -hop, 0, 0],
                  [0, -hop, energy, -hop, 0],
                  [0, 0, -hop, energy, -v],
                  [0, 0, 0, -v, lead_hop / p]], dtype=complex)
    x = np.linalg.solve(a, np.array([-lead_hop * p, v, 0, 0, 0]))
    return abs(x[0])**2, abs(x[4])**2


t_flat = 1 / (2 * np.sqrt(2))
lead_error = 0.0
for energy in np.linspace(-1.5, 1.5, 31):
    R, T = lead_scattering(energy, t_flat, 1.0)
    assert abs(R + T - 1) < 1e-8
    lead_error = max(lead_error, abs(T - flat_T(energy, 1.0)))
assert lead_error < 1e-3      # finite lead band gives order Gamma/lead_hop

# ---------- poles, area, delay, and hopping away from the flat value ----------
h_open = t_flat * (np.eye(3, k=1) + np.eye(3, k=-1)) - 0.5j*np.diag([1, 0, 1])
poles = np.linalg.eigvals(h_open)
assert np.allclose(poles**6, -0.5**6, atol=1e-10) and np.all(poles.imag < 0)
area = quad(lambda x: chain_T(x, t_flat, 1.0)[0], -np.inf, np.inf)[0]
assert abs(area - np.pi / 3) < 1e-6
step = 1e-4
pair = green(np.array([-step, step]), t_flat, 1.0)[:, 0, 2]
delay = np.angle(pair[1] / pair[0]) / (2 * step)
assert abs(delay - 4) < 1e-5
t_big, t_small = 1.4 * t_flat, 0.7 * t_flat
split = 2 * t_big**2 - 0.25
peak_E = np.sqrt(split)
assert abs(chain_T(peak_E, t_big, 1.0)[0] - 1) < 1e-10
dip = minimize_scalar(lambda x: chain_T(x, t_big, 1.0)[0],
                      bounds=(0, peak_E), method='bounded')
assert abs(dip.fun - 1 / (1 + split**3 / (27 * 0.25 * t_big**4))) < 1e-8
side = np.linspace(0, 3, 3001)
assert np.all(np.diff(chain_T(side, t_small, 1.0)) < 0)
half_small = brentq(lambda x: chain_T(x, t_small, 1.0)[0] - 0.5, 0, 3)
assert half_small < 0.5

# ---------- germanium/SiGe device: rough typical inputs ----------
m_long, m_trans = 1.6, 0.08       # L-valley masses, free-electron masses
barrier_V = 0.12                  # eV
well = 8.0                        # nm, central well
monolayer = 0.566 / 4             # nm, (001) layer spacing of germanium
m_z = 1 / (1 / (3 * m_long) + 2 / (3 * m_trans))
kinetic = const.hbar**2 / (2 * m_z * const.m_e) / const.e * 1e18   # eV nm^2


def wave_numbers(energy):
    return (np.sqrt(energy / kinetic),
            np.sqrt((barrier_V - energy) / kinetic))


def well_level(right_factor, extra_phase=0.0):
    """Bound level; right_factor modifies the decay on one side."""
    def mismatch(energy):
        k, q = wave_numbers(energy)
        return (k * well - np.arctan(q / k)
                - np.arctan(q * right_factor(q) / k) - extra_phase)
    return brentq(mismatch, 1e-7, barrier_V * (1 - 1e-9), xtol=1e-15)


def design(inner):
    """Hopping from a double well; end well from its complex resonance."""
    centre = well_level(lambda q: 1.0)
    even = well_level(lambda q: np.tanh(q * inner / 2))
    odd = well_level(lambda q: 1 / np.tanh(q * inner / 2))
    hop = (odd - even) / 2
    width = 2 * np.sqrt(2) * hop
    k, q = wave_numbers(centre - 0.5j * width)

    def end_well(outer):
        r = np.exp(-2 * q * outer) * (q + 1j * k) / (q - 1j * k)
        return (np.arctan(q / k)
                + np.arctan(q * (1 - r) / ((1 + r) * k))) / k

    outer = brentq(lambda b: end_well(b).imag, 0.5, inner, xtol=1e-13)
    return centre, hop, width, outer, end_well(outer).real


def wave_T(energy, inner, outer, end, middle=well, mass_ratio=1.0):
    """Transmission of the full layer stack from the wave equation."""
    k = np.sqrt(energy / kinetic)
    psi, flux = np.ones_like(k, dtype=complex), 1j * k
    layers = [(outer, 1), (end, 0), (inner, 1), (middle, 0),
              (inner, 1), (end, 0), (outer, 1)]
    for length, is_barrier in layers:
        m = mass_ratio if is_barrier else 1.0
        q = np.sqrt(m * (energy - is_barrier * barrier_V) / kinetic + 0j)
        c, s = np.cos(q * length), np.sin(q * length)
        psi, flux = c * psi - s * m / q * flux, s * q / m * psi + c * flux
    return 1 / np.abs((psi + flux / (1j * k)) / 2)**2


inner_list = [5.0, 7.0, 9.0]
deviations, widths = [], []
for inner in inner_list:
    E0, hop, width, outer, end = design(inner)
    x = np.linspace(-1, 1, 801) * width
    deviations.append(np.max(np.abs(wave_T(E0 + x, inner, outer, end)
                                    - flat_T(x, width))))
    widths.append(width)
assert deviations[1] < 0.6 * deviations[0]
assert deviations[2] < 0.6 * deviations[1]
assert deviations[2] < 0.05

inner = inner_list[0]
E0, hop, width, outer, end = design(inner)
window = np.linspace(-0.25, 0.25, 401) * width


def wave_floor(**changes):
    args = dict(inner=inner, outer=outer, end=end)
    args.update(changes)
    return np.min(wave_T(E0 + window, **args))


def chain_floor(**options):
    return np.min(chain_T(window, hop, width, **options))


floor_ideal = chain_floor()
floor_wave = wave_floor()
floor_uncompensated = wave_floor(end=well)
assert floor_uncompensated < floor_wave
floor_layer = wave_floor(middle=well + monolayer)
floor_mass = wave_floor(mass_ratio=1.05)
scatter_time = 1e-12
eta = const.hbar / scatter_time / const.e
floor_scatter = chain_floor(eta=eta)
bias = 1e-3
total = 2 * (outer + end + inner) + well
spacing = inner + (well + end) / 2
tilt = bias * spacing / total
floor_bias = chain_floor(levels=(tilt, 0.0, -tilt))


def thermal_average(temperature):
    kT = const.k * temperature / const.e
    x = np.linspace(-30 * kT, 30 * kT, 40001)
    weight = 1 / (4 * kT * np.cosh(x / (2 * kT))**2)
    return kT, trapezoid(weight * chain_T(x, hop, width), x)


kT4, mean4 = thermal_average(4.0)
kT300, mean300 = thermal_average(300.0)
delay_s = delay * const.hbar / (width * const.e)
current = 100.0 * 1e4             # A/m^2, equal to 100 A/cm^2
sheet = current * delay_s / const.e
charge_shift = const.e * sheet * spacing * 1e-9 / (16 * const.epsilon_0)
second = well_level(lambda q: 1.0, np.pi)
level_move = abs(brentq(
    lambda e: wave_numbers(e)[0] * (well + monolayer)
    - 2 * np.arctan(wave_numbers(e)[1] / wave_numbers(e)[0]),
    1e-7, barrier_V * (1 - 1e-9)) - E0)

# ---------- printed numbers ----------
print("GENERAL CHAIN (energies in units of Gamma)")
print(f"flat hopping t/Gamma = {t_flat:.5f}")
for x in (0.25, 0.5, 0.75, 1.0):
    print(f"T at E/Gamma = {x:.2f}: flat {chain_T(x, t_flat, 1.0)[0]:.4f}, "
          f"single Lorentzian of same width {1/(1+4*x*x):.4f}")
print(f"largest error against explicit leads = {lead_error:.1e}")
print(f"area/Gamma = {area:.5f}; central delay = {delay:.4f} hbar/Gamma")
print(f"t = 1.4 t_flat: side peaks at E/Gamma = +/-{peak_E:.4f}")
print(f"t = 1.4 t_flat: dips at +/-{dip.x:.4f}, T there = {dip.fun:.4f}")
print(f"t = 0.7 t_flat: full width/Gamma = {2*half_small:.4f}")
print("GERMANIUM/SiGe FILTER")
print(f"rough masses: long. {m_long}, trans. {m_trans} m_e; V = {barrier_V} eV")
print(f"mass along growth direction = {m_z:.4f} m_e")
print(f"central well = {well:.2f} nm, inner barriers = {inner:.2f} nm")
print(f"level E0 = {E0*1e3:.3f} meV, hopping t = {hop*1e3:.4f} meV")
print(f"required Gamma = {width*1e3:.4f} meV")
print(f"outer barriers = {outer:.3f} nm, outer wells = {end:.3f} nm")
print(f"total thickness = {total:.2f} nm")
for x in (-1.0, -0.5, -0.25, 0.0, 0.25, 0.5, 1.0):
    tw = wave_T(np.array([E0 + x * width]), inner, outer, end)[0]
    print(f"(E-E0)/Gamma = {x:+.2f}: wave equation T = {tw:.4f}, "
          f"law {flat_T(x*width, width):.4f}")
for b, w, d in zip(inner_list, widths, deviations):
    print(f"inner barrier {b:.0f} nm: Gamma = {w*1e3:.4f} meV, "
          f"largest |wave - law| within Gamma = {d:.4f}")
print("LOWEST T WITHIN Gamma/4 OF THE CENTRE")
print(f"three-level law = {floor_ideal:.4f}; wave equation = {floor_wave:.4f}")
print(f"wave, outer wells left at {well:.0f} nm = {floor_uncompensated:.4f}")
print(f"wave, central well one layer ({monolayer:.4f} nm) wider "
      f"= {floor_layer:.4f}")
print(f"level shift from that layer = {level_move*1e3:.3f} meV")
print(f"wave, barrier mass 5 % larger = {floor_mass:.4f}")
print(f"chain, scattering time {scatter_time*1e12:.0f} ps "
      f"(eta = {eta*1e3:.3f} meV), coherent part = {floor_scatter:.4f}")
print(f"chain, bias {bias*1e3:.0f} mV (end levels +/-{tilt*1e3:.3f} meV) "
      f"= {floor_bias:.4f}")
print("OTHER NEGLECTED EFFECTS")
print(f"4 K: kT = {kT4*1e3:.3f} meV, chain mean T, one in-plane k = {mean4:.4f}")
print(f"300 K: kT = {kT300*1e3:.2f} meV, same mean, lowest resonance only = {mean300:.4f}")
print(f"central delay = {delay_s*1e12:.3f} ps")
print(f"stored charge, one-way beam of 100 A/cm2 = {sheet*1e-4:.2e} electrons/cm2")
print(f"rough level shift from that charge = {charge_shift*1e3:.3f} meV")
print(f"next well level lies {1e3*(second-E0):.1f} meV above E0")
print("tests ok")
```

Output:

```
GENERAL CHAIN (energies in units of Gamma)
flat hopping t/Gamma = 0.35355
T at E/Gamma = 0.25: flat 0.9846, single Lorentzian of same width 0.8000
T at E/Gamma = 0.50: flat 0.5000, single Lorentzian of same width 0.5000
T at E/Gamma = 0.75: flat 0.0807, single Lorentzian of same width 0.3077
T at E/Gamma = 1.00: flat 0.0154, single Lorentzian of same width 0.2000
largest error against explicit leads = 1.2e-05
area/Gamma = 1.04720; central delay = 4.0000 hbar/Gamma
t = 1.4 t_flat: side peaks at E/Gamma = +/-0.4899
t = 1.4 t_flat: dips at +/-0.2828, T there = 0.9670
t = 0.7 t_flat: full width/Gamma = 0.5794
GERMANIUM/SiGe FILTER
rough masses: long. 1.6, trans. 0.08 m_e; V = 0.12 eV
mass along growth direction = 0.1171 m_e
central well = 8.00 nm, inner barriers = 5.00 nm
level E0 = 24.636 meV, hopping t = 0.8256 meV
required Gamma = 2.3351 meV
outer barriers = 2.069 nm, outer wells = 7.807 nm
total thickness = 37.75 nm
(E-E0)/Gamma = -1.00: wave equation T = 0.0094, law 0.0154
(E-E0)/Gamma = -0.50: wave equation T = 0.5005, law 0.5000
(E-E0)/Gamma = -0.25: wave equation T = 0.9992, law 0.9846
(E-E0)/Gamma = +0.00: wave equation T = 0.9933, law 1.0000
(E-E0)/Gamma = +0.25: wave equation T = 0.9663, law 0.9846
(E-E0)/Gamma = +0.50: wave equation T = 0.5420, law 0.5000
(E-E0)/Gamma = +1.00: wave equation T = 0.0276, law 0.0154
inner barrier 5 nm: Gamma = 2.3351 meV, largest |wave - law| within Gamma = 0.0585
inner barrier 7 nm: Gamma = 0.7911 meV, largest |wave - law| within Gamma = 0.0220
inner barrier 9 nm: Gamma = 0.2680 meV, largest |wave - law| within Gamma = 0.0084
LOWEST T WITHIN Gamma/4 OF THE CENTRE
three-level law = 0.9846; wave equation = 0.9663
wave, outer wells left at 8 nm = 0.6976
wave, central well one layer (0.1415 nm) wider = 0.6173
level shift from that layer = 0.586 meV
wave, barrier mass 5 % larger = 0.7705
chain, scattering time 1 ps (eta = 0.658 meV), coherent part = 0.2861
chain, bias 1 mV (end levels +/-0.342 meV) = 0.9154
OTHER NEGLECTED EFFECTS
4 K: kT = 0.345 meV, chain mean T, one in-plane k = 0.9162
300 K: kT = 25.85 meV, same mean, lowest resonance only = 0.0236
central delay = 1.127 ps
stored charge, one-way beam of 100 A/cm2 = 7.04e+08 electrons/cm2
rough level shift from that charge = 0.103 meV
next well level lies 64.9 meV above E0
tests ok
```
